# Capillary barrier for a hole in a thin film, with wall relaxation: test program

```python
"""
Capillary barrier for opening a hole in a thin metal film.
Results under test, relative to the intact film:
  cylinder: E_cyl = pi*gamma*h^2/(1-cos(theta)), at r = h/(1-cos(theta))
  relaxed:  E_rel = pi*gamma*(c*h - R*(R-sqrt(R^2-c^2)))
gamma: surface energy; h: film thickness; theta: contact angle in the metal;
R: radius where the surface is held at height h; c: neck radius of the hole.
The relaxed wall is a catenoid. Lengths are in nm, energies in eV.
Rough typical inputs describe a metal seed layer on an oxide liner.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

gamma = 1.8                         # J/m^2
h = 10.0                            # nm
theta = np.deg2rad(120.0)
R_main = 100.0                      # nm
temperature = 673.0                 # K
to_eV = 1e-18 / const.e             # (J/m^2)*nm^2 to eV
kT = const.k * temperature / const.e


def cylinder_barrier(angle):
    return np.pi * gamma * h**2 / (1 - np.cos(angle)) * to_eV


def numerical_cylinder(angle, wall_energy=gamma, spread=False):
    """Maximize the energy found by counting every surface in a patch."""
    substrate = 1.0                 # arbitrary: it must drop out
    interface = substrate - gamma * np.cos(angle)
    patch = R_main

    def energy(r):
        before = (gamma + interface) * np.pi * patch**2
        height = h * patch**2 / (patch**2 - r**2) if spread else h
        after = ((gamma + interface) * np.pi * (patch**2 - r**2)
                 + substrate * np.pi * r**2
                 + wall_energy * 2 * np.pi * r * height)
        return (after - before) * to_eV

    best = minimize_scalar(lambda r: -energy(r), bounds=(0.01, 30),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, -best.fun


# Cylinder formula against direct surface bookkeeping, at several angles.
for degrees in (70, 100, 120, 150):
    angle = np.deg2rad(degrees)
    radius, barrier = numerical_cylinder(angle)
    assert abs(radius - h / (1 - np.cos(angle))) < 1e-3
    assert abs(barrier / cylinder_barrier(angle) - 1) < 1e-6
r_star = h / (1 - np.cos(theta))
E_cyl = cylinder_barrier(theta)
assert round(E_cyl, -2) == 2400

u_foot = np.arcsinh(-1 / np.tan(theta))


def neck_radius(thickness, R):
    def height_error(c):
        return c * (u_foot + np.arccosh(R / c)) - thickness
    return brentq(height_error, 1e-6, 0.5 * thickness)


def relaxed_barrier(thickness, R):
    c = neck_radius(thickness, R)
    area = c * thickness - R * (R - np.sqrt(R**2 - c**2))
    return np.pi * gamma * area * to_eV


# Discretized surface: a stack of cone frusta with free radii exp(x).
cells = 120
dz = h / cells
z_nodes = np.arange(cells) * dz


def surface_excess(x):
    r = np.append(np.exp(x), R_main)
    slant = np.sqrt(np.diff(r)**2 + dz**2)
    area = np.pi * np.sum((r[:-1] + r[1:]) * slant)
    return area - np.pi * R_main**2 + np.cos(theta) * np.pi * r[0]**2


def gradient(x):
    r = np.append(np.exp(x), R_main)
    step = r[1:] - r[:-1]
    total = r[1:] + r[:-1]
    slant = np.sqrt(step**2 + dz**2)
    g = np.zeros(cells + 1, dtype=r.dtype)
    g[:-1] += np.pi * (slant - total * step / slant)
    g[1:] += np.pi * (slant + total * step / slant)
    g[0] += 2 * np.pi * np.cos(theta) * r[0]
    return g[:-1] * r[:-1]


def hessian(x):
    matrix = np.empty((cells, cells))
    for k in range(cells):
        shifted = x.astype(complex)
        shifted[k] += 1e-30j
        matrix[k] = gradient(shifted).imag / 1e-30
    return 0.5 * (matrix + matrix.T)


c_main = neck_radius(h, R_main)
E_rel = relaxed_barrier(h, R_main)
x = np.log(c_main * np.cosh(z_nodes / c_main - u_foot))
x += 0.05 * np.sin(np.pi * z_nodes / h)      # deliberately wrong start
for _ in range(40):
    g = gradient(x)
    if np.max(np.abs(g)) < 1e-9:
        break
    x = x - np.linalg.solve(hessian(x), g)
assert np.max(np.abs(gradient(x))) < 1e-7
E_discrete = gamma * surface_excess(x) * to_eV
# Frusta replace a smooth wall, with an error of order (dz/c)^2.
assert abs(E_discrete / E_rel - 1) < 3e-3
foot_slope = (np.exp(x[1]) - np.exp(x[0])) / dz
foot_angle = np.degrees(np.arctan2(1.0, foot_slope))
assert abs(foot_angle - np.degrees(theta)) < 2.5
eigenvalues, modes = np.linalg.eigh(hessian(x))
downhill_count = int(np.sum(eigenvalues < 0))
assert downhill_count == 1


def descend(start, finished):
    """Go downhill with limited steps, never accepting an energy rise."""
    y = start.copy()
    for _ in range(400):
        if finished(np.exp(y).min()):
            break
        values, vectors = np.linalg.eigh(hessian(y))
        scale = np.maximum(np.abs(values), 1e-5)
        move = -vectors @ ((vectors.T @ gradient(y)) / scale)
        t = min(1.0, 0.1 / np.max(np.abs(move)))
        old = surface_excess(y)
        while surface_excess(y + t * move) >= old and t > 1e-10:
            t *= 0.5
        if t <= 1e-10:
            break
        y = y + t * move
    return np.exp(y).min(), gamma * surface_excess(y) * to_eV


mode = modes[:, 0] / np.max(np.abs(modes[:, 0]))
mode *= np.sign(mode[np.argmin(x)])
closed_r, closed_E = descend(x - 0.05 * mode, lambda r: r < 0.5 * c_main)
open_r, open_E = descend(x + 0.05 * mode, lambda r: r > 2.0 * c_main)
assert closed_r < 0.5 * c_main and closed_E < E_discrete
assert open_r > 2.0 * c_main and open_E < E_discrete

# Thermal threshold: one expected opening on a wafer in ten years.
wafer_area = np.pi * 0.15**2         # m^2
site_area = 0.0625e-18               # m^2
attempt_rate = 1e13                 # 1/s
duration = 10 * const.year          # s
log_trials = np.log(wafer_area / site_area * attempt_rate * duration)
threshold = kT * log_trials
log10_events = (log_trials - E_rel / kT) / np.log(10)
assert E_rel > 20 * threshold
h_limit = brentq(lambda d: relaxed_barrier(d, R_main) - threshold, 0.2, 5)

# Finite patch, different wall energy, and temperature dependence.
spread_change = numerical_cylinder(theta, spread=True)[1] - E_cyl
wall_change = numerical_cylinder(theta, wall_energy=0.9 * gamma)[1] - E_cyl
gamma_slope = -2e-4                 # J/(m^2 K), rough
thermal_change = gamma_slope * (temperature - 293) / gamma
assert abs(spread_change / E_cyl) < 0.03

# Stress release of a free plate, checked with elastic boundary equations.
stress, young, poisson = 0.5e9, 120e9, 0.34


def stress_release(radius):
    return 2 * np.pi * stress**2 * radius**2 * h * 1e-27 / young / const.e


outer = 50.0
plane = young / (1 - poisson**2)
rows = [[plane * (1 + poisson), -plane * (1 - poisson) / q**2]
        for q in (r_star, outer)]
linear, inverse = np.linalg.solve(rows, [0.0, stress])
with_hole = linear * outer + inverse / outer
without_hole = stress * outer * (1 - poisson) / young
work_gain = (0.5 * stress * (with_hole - without_hole)
             * 2 * np.pi * outer * h * 1e-27 / const.e)
# A plate of finite outer radius releases more by the factor below.
finite_factor = 1 / (1 - (r_star / outer)**2)
assert abs(work_gain / (stress_release(r_star) * finite_factor) - 1) < 1e-8


# Van der Waals energy per area -A/(12 pi d^2), checked by pair summation.
def pair_layer(z):
    """Sum r^-6 over a plane at distance z, using s = z*t as the radius."""
    def ring(t):
        s = z * t
        return 2 * np.pi * s * z / (s*s + z*z)**3
    # The result is tiny at large z, so only relative accuracy is useful.
    return quad(ring, 0, np.inf, epsabs=0, epsrel=1e-9)[0]


pair_sum = quad(lambda z: (z - 1) * pair_layer(z), 1, np.inf)[0]
assert abs(np.pi**2 / (12 * np.pi) / pair_sum - 1) < 1e-5
hamaker = 3e-19                     # J, rough


def vdw_energy(R):
    c = neck_radius(h, R)

    def integrand(u):
        z = c * (u + u_foot)
        return c**2 * np.cosh(u) * np.sinh(u) * (1 / z**2 - 1 / h**2)
    integral = quad(integrand, 0, np.arccosh(R / c))[0]
    return -hamaker / 6 * integral / const.e


assert abs(vdw_energy(R_main)) < 0.05 * E_rel
E_wide = relaxed_barrier(h, 1000.0)

print(f"Film thickness: {h:.1f} nm")
print(f"Surface energy: {gamma:.2f} J/m^2")
print(f"Contact angle: {np.degrees(theta):.1f} degrees")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"1 - cos(theta): {1 - np.cos(theta):.3f}")
print(f"Cylinder critical radius: {r_star:.3f} nm")
print(f"Cylinder barrier: {E_cyl:.1f} eV")
print(f"Cylinder barrier: {E_cyl * const.e:.3e} J")
print(f"Cylinder barrier / kT: {E_cyl / kT:.0f}")
for degrees in (110, 130):
    value = cylinder_barrier(np.deg2rad(degrees))
    print(f"Cylinder barrier at {degrees} degrees: {value:.0f} eV")
print(f"Main patch radius: {R_main:.0f} nm")
print(f"Foot parameter u0: {u_foot:.4f}")
print(f"Relaxed neck radius: {c_main:.3f} nm")
print(f"Relaxed contact radius: {c_main / np.sin(theta):.3f} nm")
print(f"Relaxed barrier, formula: {E_rel:.1f} eV")
print(f"Relaxed barrier, discretized: {E_discrete:.1f} eV")
print(f"Relaxed barrier / kT: {E_rel / kT:.0f}")
print(f"Cylinder / relaxed barrier: {E_cyl / E_rel:.2f}")
print(f"Discretized foot angle: {foot_angle:.1f} degrees")
print(f"Number of downhill directions: {downhill_count}")
print(f"Closing descent: neck {closed_r:.2f} nm, energy {closed_E:.0f} eV")
print(f"Opening descent: neck {open_r:.2f} nm, energy {open_E:.0f} eV")
print(f"Relaxed neck for R=1000 nm: {neck_radius(h, 1000.0):.3f} nm")
print(f"Relaxed barrier for R=1000 nm: {E_wide:.0f} eV")
print(f"Wafer area: {wafer_area:.4f} m^2")
print(f"Area per site: {site_area * 1e18:.4f} nm^2")
print(f"Attempt rate: {attempt_rate:.1e} 1/s")
print(f"Duration: {duration:.2e} s")
print(f"Log of number of trials: {log_trials:.1f}")
print(f"One-event threshold: {threshold:.2f} eV")
print(f"log10 expected openings, relaxed: {log10_events:.0f}")
print(f"Thickness at threshold, capillarity alone, R=100 nm: {h_limit:.2f} nm")
print(f"Finite-patch change of cylinder: {spread_change:+.1f} eV")
print(f"Change for 10% lower wall energy: {wall_change:+.0f} eV")
print(f"Surface-energy slope: {gamma_slope:.1e} J/(m^2 K)")
print(f"Change from 293 K to 673 K: {100 * thermal_change:+.1f} %")
print(f"Film stress: {stress / 1e9:.2f} GPa")
print(f"Young's modulus: {young / 1e9:.0f} GPa")
print(f"Stress release, cylinder in a free plate: {stress_release(r_star):.1f} eV")
print(f"Hamaker constant: {hamaker:.1e} J")
print(f"Van der Waals term without cost of film thickening, R=100 nm: {vdw_energy(R_main):.1f} eV")
print(f"Van der Waals term without cost of film thickening, R=1000 nm: {vdw_energy(1000.0):.0f} eV")
print("success")
```

Output:

```
Film thickness: 10.0 nm
Surface energy: 1.80 J/m^2
Contact angle: 120.0 degrees
Temperature: 673 K
Thermal energy kT: 0.0580 eV
1 - cos(theta): 1.500
Cylinder critical radius: 6.667 nm
Cylinder barrier: 2353.0 eV
Cylinder barrier: 3.770e-16 J
Cylinder barrier / kT: 40573
Cylinder barrier at 110 degrees: 2630 eV
Cylinder barrier at 130 degrees: 2148 eV
Main patch radius: 100 nm
Foot parameter u0: 0.5493
Relaxed neck radius: 1.926 nm
Relaxed contact radius: 2.224 nm
Relaxed barrier, formula: 614.3 eV
Relaxed barrier, discretized: 614.4 eV
Relaxed barrier / kT: 10593
Cylinder / relaxed barrier: 3.83
Discretized foot angle: 118.9 degrees
Number of downhill directions: 1
Closing descent: neck 0.96 nm, energy 556 eV
Opening descent: neck 4.21 nm, energy 364 eV
Relaxed neck for R=1000 nm: 1.263 nm
Relaxed barrier for R=1000 nm: 418 eV
Wafer area: 0.0707 m^2
Area per site: 0.0625 nm^2
Attempt rate: 1.0e+13 1/s
Duration: 3.15e+08 s
Log of number of trials: 91.1
One-event threshold: 5.28 eV
log10 expected openings, relaxed: -4561
Thickness at threshold, capillarity alone, R=100 nm: 1.12 nm
Finite-patch change of cylinder: +21.4 eV
Change for 10% lower wall energy: -447 eV
Surface-energy slope: -2.0e-04 J/(m^2 K)
Change from 293 K to 673 K: -4.2 %
Film stress: 0.50 GPa
Young's modulus: 120 GPa
Stress release, cylinder in a free plate: 36.3 eV
Hamaker constant: 3.0e-19 J
Van der Waals term without cost of film thickening, R=100 nm: -4.6 eV
Van der Waals term without cost of film thickening, R=1000 nm: -249 eV
success
```
